# Shape and the Polar-Phonon Resonance of a Small Ellipsoid: test program

```python
"""Uniform polar-phonon resonance of a small ellipsoid in vacuum.

Result under test:
  w_N^2 = wT^2 [1 + N (e0 - 1)] / [1 + N (einf - 1)]
rises from wT (N = 0) to wL (N = 1), where
  N        depolarisation factor along the polarisation axis
  wT, wL   transverse and longitudinal phonon wavenumbers (cm^-1)
  e0, einf static and high-frequency relative permittivities
  gamma    damping constant (cm^-1)
The material has one oscillator, isotropic and local response.
Polarisability is per volume and per vacuum permittivity.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough, rounded parameters in the regime of magnesium oxide
wT, e0, einf, gamma = 400.0, 9.8, 3.0, 8.0
strength = wT**2 * (e0 - einf)
radius_nm = 10.0
to_meV = constants.h * constants.c * 100 / constants.e * 1000


def permittivity(w, damping=0.0):
    return einf + strength / (wT**2 - w * w - 1j * damping * w)


def mode_frequency(N):
    return wT * np.sqrt((1 + N * (e0 - 1)) / (1 + N * (einf - 1)))


def mode_strength(N):
    return strength / (1 + N * (einf - 1))**2


def depolarisation(a, b, c):
    """Factor along semi-axis a; integral mapped to a finite range."""
    def integrand(u):
        return u * u / np.sqrt((a*a + (b*b - a*a) * u*u)
                               * (a*a + (c*c - a*a) * u*u))
    return b * c * quad(integrand, 0, 1, epsabs=1e-12, limit=300)[0]


def spheroid_factor(p):
    return quad(lambda u: u*u / (u*u + p*p * (1 - u*u)), 0, 1,
                epsabs=1e-12, limit=300)[0]


# --- Field of a uniformly polarised triaxial ellipsoid, by direct sum
axes = np.array([3.0, 2.0, 1.5])
nodes, weights = np.polynomial.legendre.leggauss(160)
phi = np.arange(320) * 2 * np.pi / 320
cos_t, ph = np.meshgrid(nodes, phi, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
unit = np.stack([sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t])
surface = axes[:, None, None] * unit
area_weight = weights[:, None] * 2 * np.pi / 320
factors = [depolarisation(axes[i], axes[(i+1) % 3], axes[(i+2) % 3])
           for i in range(3)]
field_error = 0.0
for i in range(3):
    charge = np.prod(axes) / axes[i] * unit[i] * area_weight
    for point in ([0, 0, 0], [0.9, -0.5, 0.3], [-1.2, 0.4, -0.4]):
        sep = np.array(point)[:, None, None] - surface
        dist = np.sqrt((sep**2).sum(axis=0))
        field = (charge * sep / dist**3).sum(axis=(1, 2)) / (4*np.pi)
        expected = np.zeros(3)
        expected[i] = -factors[i]
        field_error = max(field_error, np.abs(field - expected).max())
assert field_error < 1e-6
assert abs(sum(factors) - 1) < 1e-9

# Outside potential: the confocal integral against the charge sum
outside = np.array([2.5, 2.2, 1.8])
xi = brentq(lambda s: (outside**2 / (axes**2 + s)).sum() - 1, 0, 100)
confocal = np.sqrt(axes**2 + xi)
potential = (outside[0] * depolarisation(*confocal)
             * np.prod(axes) / np.prod(confocal))
charge = axes[1] * axes[2] * unit[0] * area_weight
dist = np.sqrt(((outside[:, None, None] - surface)**2).sum(axis=0))
assert abs((charge / dist).sum() / (4*np.pi) - potential) < 1e-6

# --- Spheroids cover the whole range of N continuously
ratios = np.logspace(-3, 2, 60)
covered = np.array([spheroid_factor(p) for p in ratios])
assert np.all(np.diff(covered) < 0)
assert covered[0] > 0.998 and covered[-1] < 0.001
for p in (0.2, 1.0, 5.0):
    assert abs(spheroid_factor(p) - depolarisation(p, 1, 1)) < 1e-9

# --- Longitudinal frequency from the zero of the permittivity
wL = brentq(lambda w: permittivity(w).real, wT + 1, 5 * wT)
assert abs(mode_frequency(1.0) - wL) < 1e-8
assert abs(mode_frequency(0.0) - wT) < 1e-8
assert np.all(np.diff(mode_frequency(np.linspace(0, 1, 500))) > 0)


# --- Diagonalise ions and electrons coupled by the depolarising field
def coupled_frequency(N, w_electron):
    s_el = w_electron**2 * (einf - 1)
    cross = N * np.sqrt(strength * s_el)
    matrix = np.array([[wT**2 + N * strength, cross],
                       [cross, w_electron**2 + N * s_el]])
    return np.sqrt(np.linalg.eigvalsh(matrix)[0])


for N in (0.0, 0.1, 1/3, 0.7, 1.0):
    assert abs(coupled_frequency(N, 1e6) - mode_frequency(N)) < 1e-2

# --- Damped response, sampled from the permittivity itself
grid = np.arange(300.0, 850.0, 0.01)


def absorption(w, N, extra=0.0):
    chi = permittivity(w, gamma) + extra - 1
    return w * (chi / (1 + N * chi)).imag


def peak_and_width(N, extra=0.0):
    spectrum = absorption(grid, N, extra)
    top = spectrum.argmax()
    above = grid[spectrum >= spectrum[top] / 2]
    return grid[top], above[-1] - above[0]


for N in (0.0, 0.05, 1/3, 0.8, 1.0):
    w_mode = mode_frequency(N)
    peak, width = peak_and_width(N)
    assert abs(peak - w_mode) < 0.02       # grid step is 0.01
    assert abs(width - gamma) < 0.04
    cuts = [0, w_mode - 50, w_mode, w_mode + 50, 2000, 1e5]
    area = sum(quad(absorption, lo, hi, args=(N,), limit=200)[0]
               for lo, hi in zip(cuts[:-1], cuts[1:]))
    # the tail cut off above 1e5 cm^-1 is a relative 5e-5
    assert abs(area / (np.pi / 2 * mode_strength(N)) - 1) < 2e-4
    h = 1e-4
    slope = (mode_frequency(N + h)**2 - mode_frequency(N - h)**2) / (2*h)
    assert abs(slope / mode_strength(N) - 1) < 1e-5

N_sphere = spheroid_factor(1.0)
w_sphere = mode_frequency(N_sphere)
pole = complex(mp.findroot(
    lambda w: 1 + N_sphere * (permittivity(w, gamma) - 1),
    (w_sphere - 1j, w_sphere - 3j)))
ringing = np.sqrt(w_sphere**2 - gamma**2 / 4)
assert abs(pole - (ringing - 0.5j * gamma)) < 1e-8


# --- Retarded dipole mode of a sphere from the full Maxwell matching
def retarded_sphere(radius):
    mp.mp.dps = 40

    def mismatch(w):
        x = 2 * mp.pi * w * mp.mpf(radius) * mp.mpf(10)**(-7)
        eps = einf + strength / (wT**2 - w * w)
        y = mp.sqrt(eps) * x
        inner = (mp.sin(y) / y - mp.cos(y)) / y
        inner_slope = mp.cos(y)/y - mp.sin(y)/y**2 + mp.sin(y)
        outer = -mp.exp(1j * x) * (x + 1j) / x**2
        outer_slope = -mp.exp(1j * x) * (1j - 1/x - 1j/x**2)
        return (eps*inner*outer_slope - outer*inner_slope) * x*x / y

    start = mp.mpc(w_sphere, 0)
    root = mp.findroot(mismatch, (start, start - mp.mpc(0.01, 0.001)),
                       tol=1e-40, maxsteps=60)
    mp.mp.dps = 15
    return complex(root)


shift_100 = retarded_sphere(100).real - w_sphere
shift_200 = retarded_sphere(200).real - w_sphere
assert shift_100 < 0 and 3.8 < shift_200 / shift_100 < 4.2
assert abs(retarded_sphere(radius_nm).real - w_sphere) < 0.01

# --- Worked example
print(f"transverse wT = {wT:.1f} cm^-1 = {wT*to_meV:.2f} meV")
print(f"longitudinal wL = {wL:.2f} cm^-1 = {wL*to_meV:.2f} meV")
print(f"static e0 = {e0:.1f}, high-frequency einf = {einf:.1f}")
print(f"damping gamma = {gamma:.1f} cm^-1")
print(f"ionic strength S = {strength:.4g} cm^-2")
print(f"equal-volume sphere radius = {radius_nm:.1f} nm")
print("spheroids: p = symmetry half-axis / equatorial half-axis")
for p in (10.0, 3.0, 1.0, 1/3, 0.1):
    equatorial = radius_nm / p**(1/3)
    N = spheroid_factor(p)
    w = mode_frequency(N)
    assert wT < w < wL
    print(f"p={p:.4g}: half-axes {p*equatorial:.2f} (symmetry), "
          f"{equatorial:.2f} nm")
    print(f"  N={N:.4f}, needed permittivity={permittivity(w).real:.3f}")
    print(f"  mode = {w:.2f} cm^-1 = {w*to_meV:.2f} meV")
    print(f"  S_N/S = {mode_strength(N)/strength:.4f}")
N_plate = spheroid_factor(0.1)
w_plate = mode_frequency(N_plate)
N_side = (1 - N_plate) / 2
print(f"p=0.1 equatorial modes: N={N_side:.4f}, "
      f"{mode_frequency(N_side):.2f} cm^-1")
print(f"S_N/S in the limit N=1: {mode_strength(1)/strength:.4f}")
print(f"largest field-sum error (factor units) = {field_error:.1e}")

# --- Sizes of neglected effects
longest = 10 * radius_nm / 10**(1/3)
shift = retarded_sphere(longest).real - w_sphere
print(f"retardation, sphere of radius {longest:.1f} nm: "
      f"{shift:.3f} cm^-1")
electron_eV = 10.0
w_el = electron_eV * 1000 / to_meV
shift = coupled_frequency(N_sphere, w_el) - w_sphere
print(f"electronic resonance {electron_eV:.0f} eV, sphere: "
      f"{shift:.4f} cm^-1")
print(f"damping shift of free ringing, sphere: "
      f"{pole.real-w_sphere:.4f} cm^-1")
thickness = 2 * 0.1 * radius_nm / 0.1**(1/3)
layer_nm, branch_drop = 0.21, 0.5
drop = branch_drop * np.sin(np.pi / thickness * layer_nm / 2)**2
print(f"dispersion inputs: layer {layer_nm} nm, "
      f"branch drop in w^2 {branch_drop}")
print(f"dispersion, one half-wave in {thickness:.2f} nm, mixing ignored: "
      f"{w_plate*(np.sqrt(1-drop)-1):.2f} cm^-1")
expansion, grueneisen, heating = 1.1e-5, 2.5, 100.0
wT_hot = wT * (1 - 3 * expansion * grueneisen * heating)
w_hot = np.sqrt(w_sphere**2 + wT_hot**2 - wT**2)
print(f"heating inputs: {heating:.0f} K, expansion {expansion:.1e} /K, "
      f"Grueneisen {grueneisen}")
print(f"heating estimate, S and einf fixed: wT {wT_hot-wT:.2f}, "
      f"sphere {w_hot-w_sphere:.2f} cm^-1")
band_w, band_eps, band_width = 640.0, 0.05, 100.0
band = band_eps * band_w**2 / (band_w**2 - grid**2
                               - 1j * band_width * grid)
print(f"two-phonon band: {band_w:.0f} cm^-1, width {band_width:.0f} "
      f"cm^-1, static part {band_eps}")
for name, N in (("sphere", N_sphere), ("p=0.1 plate", N_plate)):
    peak, width = peak_and_width(N, band)
    print(f"  {name}: peak shift {peak-mode_frequency(N):.2f}, "
          f"full width {width:.2f} cm^-1")
host = 2.0


def sphere_matching(w):
    """Zero when inner r and outer 1/r^2 potentials match."""
    return np.linalg.det(np.array([[1.0, -1.0],
                                   [permittivity(w).real, 2 * host]]))


w_host = brentq(sphere_matching, wT + 1, wL)
print(f"host permittivity {host:.1f}: sphere at {w_host:.2f} cm^-1, "
      f"shift {w_host-w_sphere:.2f} cm^-1")
print("verified")
```

Output:

```
transverse wT = 400.0 cm^-1 = 49.59 meV
longitudinal wL = 722.96 cm^-1 = 89.64 meV
static e0 = 9.8, high-frequency einf = 3.0
damping gamma = 8.0 cm^-1
ionic strength S = 1.088e+06 cm^-2
equal-volume sphere radius = 10.0 nm
spheroids: p = symmetry half-axis / equatorial half-axis
p=10: half-axes 46.42 (symmetry), 4.64 nm
  N=0.0203, needed permittivity=-48.295
  mode = 425.69 cm^-1 = 52.78 meV
  S_N/S = 0.9235
p=3: half-axes 20.80 (symmetry), 6.93 nm
  N=0.1087, needed permittivity=-8.199
  mode = 507.10 cm^-1 = 62.87 meV
  S_N/S = 0.6747
p=1: half-axes 10.00 (symmetry), 10.00 nm
  N=0.3333, needed permittivity=-2.000
  mode = 614.49 cm^-1 = 76.19 meV
  S_N/S = 0.3600
p=0.3333: half-axes 4.81 (symmetry), 14.42 nm
  N=0.6354, needed permittivity=-0.574
  mode = 681.49 cm^-1 = 84.49 meV
  S_N/S = 0.1939
p=0.1: half-axes 2.15 (symmetry), 21.54 nm
  N=0.8608, needed permittivity=-0.162
  mode = 710.01 cm^-1 = 88.03 meV
  S_N/S = 0.1350
p=0.1 equatorial modes: N=0.0696, 475.89 cm^-1
S_N/S in the limit N=1: 0.1111
largest field-sum error (factor units) = 1.0e-14
retardation, sphere of radius 46.4 nm: -0.027 cm^-1
electronic resonance 10 eV, sphere: -0.0041 cm^-1
damping shift of free ringing, sphere: -0.0130 cm^-1
dispersion inputs: layer 0.21 nm, branch drop in w^2 0.5
dispersion, one half-wave in 4.31 nm, mixing ignored: -1.04 cm^-1
heating inputs: 100 K, expansion 1.1e-05 /K, Grueneisen 2.5
heating estimate, S and einf fixed: wT -3.30, sphere -2.14 cm^-1
two-phonon band: 640 cm^-1, width 100 cm^-1, static part 0.05
  sphere: peak shift -5.90, full width 27.04 cm^-1
  p=0.1 plate: peak shift 11.11, full width 20.49 cm^-1
host permittivity 2.0: sphere at 561.63 cm^-1, shift -52.86 cm^-1
verified
```
